**Linear Stark effect of hydrogen, n = 2: shifts and dipoles**

In a uniform field F along +z, the n = 2 level of nonrelativistic, spinless hydrogen shifts to first order by −3ea₀F, 0, 0 and +3ea₀F, where e is the elementary charge and a₀ the Bohr radius. The outer states are (2s ± 2p₀)/√2, with dipoles ±3ea₀ along z. The program asserts the full 4×4 matrix of z, the hybrid dipoles and the probability 7/8 of finding the electron of the lower state at z < 0, all by quadrature. It also diagonalizes the full Hamiltonian in a Laguerre basis and asserts the linear splitting, the difference of the dipoles and the quadratic growth of the remainder. A weak short-range potential that separates 2s from 2p tests the formula for the dipole of a split level. At 0.001 V/Å the output shows outer shifts of ±0.0015875 eV, dipoles of ±1.58753 e Å and quadratic corrections near −10⁻⁶ eV. In a two-state model with the 2p spin–orbit splitting put in as the 2s–2p₀ separation, the dipole of the lower state drops to 0.11 e Å in a field a thousand times weaker. That figure does not describe real hydrogen, where 2s is degenerate with the j = 1/2 level of 2p at order α² and only the much smaller Lamb shift separates the two. With fine structure and the Lamb shift included for all eight n = 2 states, the dipole of the lowest state in that weaker field is about 0.36 e Å.

## Program and output

```python
"""Linear Stark effect of hydrogen, n = 2.

Result under test: for H = p^2/2 - 1/r + F z (atomic units, electron
charge -1, field F along +z) the n = 2 level shifts by -3F, 0, 0, +3F.
The outer states are (2s + 2p0)/sqrt2 (lower) and (2s - 2p0)/sqrt2 (upper),
with dipoles d_z = -<z> = +3 and -3. A 2s-2p0 splitting delta changes the
lower dipole to 18 F / sqrt(delta^2 + 36 F^2).
Symbols: r, z in bohr; energies in hartree; m = magnetic quantum number.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import eval_genlaguerre, lpmv, roots_laguerre

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] / const.angstrom
ALPHA = const.fine_structure
DEBYE = 1e-21 / const.c                       # in coulomb metre
E_ANGSTROM_IN_DEBYE = const.e * const.angstrom / DEBYE

field_v_per_a = 1.0e-3                        # chosen input
F = field_v_per_a * BOHR_A / HARTREE_EV       # same field, atomic units

# ---- The orbitals solve the field-free Schroedinger equation at E = -1/8
X, Y, Z = sp.symbols("x y z", real=True)
R = sp.sqrt(X**2 + Y**2 + Z**2)
point = {X: sp.Rational(7, 10), Y: sp.Rational(-2, 5), Z: sp.Rational(11, 10)}
for shape in (1 - R / 2, Z, X + sp.I * Y, X - sp.I * Y):
    psi = shape * sp.exp(-R / 2)
    laplacian = sum(sp.diff(psi, q, 2) for q in (X, Y, Z))
    residual = -laplacian / 2 - psi / R + psi / 8
    assert abs(complex(sp.N(residual.subs(point), 30))) < 1e-20

# ---- Quadrature in spherical coordinates
r_nodes, r_weights = roots_laguerre(40)       # weight function exp(-r)


def volume_grid(cos_max=1.0):
    """Points and volume weights for -1 < cos(theta) < cos_max."""
    c, wc = np.polynomial.legendre.leggauss(20)
    half = (cos_max + 1) / 2
    c, wc = -1 + half * (c + 1), half * wc
    phi = 2 * np.pi * np.arange(8) / 8
    rr, cc, pp = np.meshgrid(r_nodes, c, phi, indexing="ij")
    radial = r_weights * np.exp(r_nodes) * r_nodes**2
    dv = radial[:, None, None] * wc[None, :, None] * np.full(8, np.pi / 4)
    return rr.ravel(), cc.ravel(), pp.ravel(), dv.ravel()


def radial_2s(r):
    return (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)


def radial_2p(r):
    return r * np.exp(-r / 2) / (2 * np.sqrt(6))


def lower_hybrid(r, z):
    return (1 - (r - z) / 2) * np.exp(-r / 2) / (4 * np.sqrt(np.pi))


r, c, phi, dv = volume_grid()
s = np.sqrt(1 - c**2)
orbitals = np.array([
    radial_2s(r) / np.sqrt(4 * np.pi) + 0j,
    radial_2p(r) * np.sqrt(3 / (4 * np.pi)) * c,
    -radial_2p(r) * np.sqrt(3 / (8 * np.pi)) * s * np.exp(1j * phi),
    radial_2p(r) * np.sqrt(3 / (8 * np.pi)) * s * np.exp(-1j * phi)])
overlap = (orbitals.conj() * dv) @ orbitals.T
z_matrix = (orbitals.conj() * dv * r * c) @ orbitals.T
expected = np.zeros((4, 4))
expected[0, 1] = expected[1, 0] = -3
assert np.allclose(overlap, np.eye(4), atol=1e-10)
assert np.allclose(z_matrix, expected, atol=1e-10)

radial_measure = r_weights * np.exp(r_nodes) * r_nodes**2
radial_integral = np.sum(
    radial_measure * radial_2s(r_nodes) * r_nodes * radial_2p(r_nodes))
assert abs(radial_integral + 3 * np.sqrt(3)) < 1e-10
inverse_r3 = np.sum(radial_measure * radial_2p(r_nodes)**2 / r_nodes**3)
assert abs(inverse_r3 - 1 / 24) < 1e-10

slopes, vectors = np.linalg.eigh(z_matrix)
assert np.allclose(slopes, [-3, 0, 0, 3], atol=1e-10)

# ---- Closed form of the hybrids, their dipoles and the half-space charge
hybrid = lower_hybrid(r, r * c)
mirror = lower_hybrid(r, -r * c)
components = (orbitals.conj() * dv) @ hybrid
assert np.allclose(components, np.array([1, 1, 0, 0]) / np.sqrt(2), atol=1e-10)
assert abs(abs(np.vdot(vectors[:, 0], components)) - 1) < 1e-10
dipole_lower = -np.sum(dv * r * c * hybrid**2)
dipole_upper = -np.sum(dv * r * c * mirror**2)
dipole_m1 = -np.sum(dv * r * c * abs(orbitals[2])**2)
assert abs(dipole_lower - 3) < 1e-10 and abs(dipole_upper + 3) < 1e-10
assert abs(dipole_m1) < 1e-10
rh, ch, _, dvh = volume_grid(cos_max=0.0)
probability_negative_z = np.sum(dvh * lower_hybrid(rh, rh * ch)**2)
assert abs(probability_negative_z - 7 / 8) < 1e-10


# ---- Full Hamiltonian in an orthonormal Laguerre basis, many n and l
def full_matrices(m, l_max=4, n_radial=10):
    """Return H0, z and exp(-2r) as matrices for fixed m >= 0."""
    labels, u, du = [], [], []
    for l in range(m, l_max + 1):
        a = 2 * l + 2
        for k in range(n_radial):
            norm = math.sqrt(math.factorial(k) / math.factorial(k + a))
            lag = eval_genlaguerre(k, a, r_nodes)
            dlag = np.zeros_like(r_nodes)
            if k > 0:
                dlag = -eval_genlaguerre(k - 1, a + 1, r_nodes)
            labels.append(l)
            u.append(norm * r_nodes**(l + 1) * lag)
            du.append(norm * ((l + 1) * r_nodes**l * lag
                              + r_nodes**(l + 1) * (dlag - lag / 2)))
    labels, u, du = np.array(labels), np.array(u), np.array(du)
    same_l = labels[:, None] == labels[None, :]
    centrifugal = (labels * (labels + 1) / 2)[:, None]
    h0 = 0.5 * (du * r_weights) @ du.T - (u * r_weights / r_nodes) @ u.T
    h0 = h0 + centrifugal * ((u * r_weights / r_nodes**2) @ u.T)
    h0 = np.where(same_l, h0, 0.0)
    short = np.where(same_l, (u * r_weights * np.exp(-2 * r_nodes)) @ u.T, 0.0)
    x, wx = np.polynomial.legendre.leggauss(20)
    theta = np.array([
        math.sqrt((2 * l + 1) / 2 * math.factorial(l - m)
                  / math.factorial(l + m)) * lpmv(m, l, x)
        for l in range(l_max + 1) if l >= m])
    cosine = (theta * wx * x) @ theta.T
    pick = labels - m
    zmat = cosine[np.ix_(pick, pick)] * ((u * r_weights * r_nodes) @ u.T)
    return (h0 + h0.T) / 2, (zmat + zmat.T) / 2, (short + short.T) / 2


full = {m: full_matrices(m) for m in (0, 1)}


def n2_levels(m, field, strength=0.0):
    """Energies and dipoles of the levels that grow out of n = 2."""
    h0, zmat, short = full[m]
    energy, vec = np.linalg.eigh(h0 + field * zmat + strength * short)
    chosen = np.sort(np.argsort(abs(energy + 1 / 8))[:2 - m])
    dipoles = [-vec[:, i] @ zmat @ vec[:, i] for i in chosen]
    return energy[chosen], np.array(dipoles)


energy_0, dipole_0 = n2_levels(0, F)
energy_1, _ = n2_levels(1, F)
energy_0_double, _ = n2_levels(0, 2 * F)
energy_1_double, _ = n2_levels(1, 2 * F)
assert abs((energy_0[1] - energy_0[0]) / (2 * F) - 3) < 1e-5
assert abs((dipole_0[0] - dipole_0[1]) / 2 - 3) < 1e-5
quadratic_0 = np.mean(energy_0) + 1 / 8
quadratic_1 = energy_1[0] + 1 / 8
# What remains beyond the linear law grows as the square of the field.
assert abs((np.mean(energy_0_double) + 1 / 8) / quadratic_0 - 4) < 1e-2
assert abs((energy_1_double[0] + 1 / 8) / quadratic_1 - 4) < 1e-2
assert abs(quadratic_0) < 1e-2 * 3 * F and abs(quadratic_1) < 1e-2 * 3 * F


# ---- A short-range potential splits 2s from 2p and removes the dipole
def lower_dipole(field, delta):
    return 18 * field / np.sqrt(delta**2 + 36 * field**2)


strength = 2e-4
split_energy, split_dipole = n2_levels(0, 0.0, strength)
delta_test = split_energy[1] - split_energy[0]
assert delta_test > 1e-7 and np.max(abs(split_dipole)) < 1e-6
for ratio in (0.1, 1.0, 5.0):                 # ratio = 6F / delta
    f_test = ratio * delta_test / 6
    e_test, d_test = n2_levels(0, f_test, strength)
    gap = np.sqrt(delta_test**2 + 36 * f_test**2)
    # Other n levels and the added potential alter the model below 0.2 %.
    assert abs((e_test[1] - e_test[0]) / gap - 1) < 2e-3
    assert abs(d_test[0] / lower_dipole(f_test, delta_test) - 1) < 2e-3

spin_orbit = 1.5 * ALPHA**2 / 2 * inverse_r3
gap_to_n3 = 1 / 8 - 1 / 18
assert spin_orbit < 0.1 * 3 * F and 3 * F < 0.01 * gap_to_n3

# ---- Saddle of the potential on the negative z axis
axis = np.linspace(-1000, -50, 200001)
saddle = np.max(-1 / abs(axis) + F * axis)
assert abs(saddle / (-2 * np.sqrt(F)) - 1) < 1e-6
assert saddle > -1 / 8 + 3 * F


def show(label, value, unit, fmt):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


shifts = np.round(slopes * F * HARTREE_EV, 12) + 0.0
show("Bohr radius", BOHR_A, "angstrom", ".6f")
show("Hartree energy", HARTREE_EV, "eV", ".5f")
show("Field F", field_v_per_a, "V/angstrom", ".4f")
show("Field F in atomic units", F, "a.u.", ".4e")
show("Unperturbed n=2 energy", -HARTREE_EV / 8, "eV", ".5f")
show("Radial integral <R20|r|R21>", radial_integral * BOHR_A,
     "angstrom", ".5f")
show("<2s|z|2p0>", z_matrix[0, 1].real * BOHR_A, "angstrom", ".5f")
for number, shift in enumerate(shifts, 1):
    show(f"First-order shift {number}", shift, "eV", "+.7f")
show("Dipole, lower hybrid", dipole_lower * BOHR_A, "e angstrom", "+.5f")
show("Dipole, upper hybrid", dipole_upper * BOHR_A, "e angstrom", "+.5f")
show("Dipole, 2p(m=1)", round(dipole_m1 * BOHR_A, 9) + 0.0,
     "e angstrom", ".5f")
show("Hybrid dipole magnitude", dipole_lower * BOHR_A * E_ANGSTROM_IN_DEBYE,
     "debye", ".4f")
show("Lower hybrid, probability of z<0", probability_negative_z, "", ".4f")
print("Full Hamiltonian at field F:")
show("  shift, lower", (energy_0[0] + 1 / 8) * HARTREE_EV, "eV", "+.7f")
show("  shift, upper", (energy_0[1] + 1 / 8) * HARTREE_EV, "eV", "+.7f")
show("  mean shift of outer pair", quadratic_0 * HARTREE_EV, "eV", ".3e")
show("  shift, m=1", quadratic_1 * HARTREE_EV, "eV", ".3e")
show("  dipole, lower", dipole_0[0] * BOHR_A, "e angstrom", "+.5f")
show("  dipole, upper", dipole_0[1] * BOHR_A, "e angstrom", "+.5f")
show("Gap from n=2 to n=3", gap_to_n3 * HARTREE_EV, "eV", ".4f")
show("2p spin-orbit splitting", spin_orbit * HARTREE_EV, "eV", ".3e")
show("Saddle energy", saddle * HARTREE_EV, "eV", ".4f")
print("Lower dipole if delta = spin-orbit splitting:")
show("  at field F", lower_dipole(F, spin_orbit) * BOHR_A,
     "e angstrom", ".5f")
show("  at field F/1000", lower_dipole(F / 1000, spin_orbit) * BOHR_A,
     "e angstrom", ".5f")
print("OK")
```

Output:

```
Bohr radius: 0.529177 angstrom
Hartree energy: 27.21139 eV
Field F: 0.0010 V/angstrom
Field F in atomic units: 1.9447e-05 a.u.
Unperturbed n=2 energy: -3.40142 eV
Radial integral <R20|r|R21>: -2.74969 angstrom
<2s|z|2p0>: -1.58753 angstrom
First-order shift 1: -0.0015875 eV
First-order shift 2: +0.0000000 eV
First-order shift 3: +0.0000000 eV
First-order shift 4: +0.0015875 eV
Dipole, lower hybrid: +1.58753 e angstrom
Dipole, upper hybrid: -1.58753 e angstrom
Dipole, 2p(m=1): 0.00000 e angstrom
Hybrid dipole magnitude: 7.6252 debye
Lower hybrid, probability of z<0: 0.8750
Full Hamiltonian at field F:
  shift, lower: -0.0015884 eV
  shift, upper: +0.0015867 eV
  mean shift of outer pair: -8.644e-07 eV
  shift, m=1: -8.027e-07 eV
  dipole, lower: +1.58926 e angstrom
  dipole, upper: -1.58580 e angstrom
Gap from n=2 to n=3: 1.8897 eV
2p spin-orbit splitting: 4.528e-05 eV
Saddle energy: -0.2400 eV
Lower dipole if delta = spin-orbit splitting:
  at field F: 1.58737 e angstrom
  at field F/1000: 0.11104 e angstrom
OK
```
